Dear colleague,

The noise-equivalent power of your thermopile depends on its thermal conductance, its absorptance, its temperature and one dimensionless number, the device figure $ZT$. Below are two derivations, what each assumes, and what follows for the number of couples. As a concrete case I take a model detector with p-type and n-type polysilicon legs on a suspended silicon nitride membrane.

## Quantities and conventions

The thermopile has $N$ couples in series. Each couple has Seebeck coefficient $S>0$, the difference between the coefficients of its two legs. I write $S_N=NS$. The hot junctions sit on an absorber of heat capacity $C$ at temperature $T+\theta$, and the cold junctions sit on a sink at $T$. The total conductance from absorber to surroundings, at zero electric current, is $G$. It includes the legs, the membrane and any gas or radiation path, and all surroundings are at $T$. The total resistance at $\theta=0$ is $R$. A fraction $\eta$ of the incident power $P$ is absorbed.

Spectral densities are one-sided, in frequency $f=\omega/2\pi$, and oscillating quantities vary as $e^{i\omega t}$. The responsivity $\mathcal R$ is the open-circuit voltage amplitude per incident power amplitude. With $S_V$ the density of the open-circuit noise voltage,

$$\mathrm{NEP}^2=\frac{S_V}{|\mathcal R|^2},$$

in W²/Hz. The device figure is

$$ZT=\frac{(NS)^2T}{RG}.$$

The result to be derived is, at low frequency,

$$\boxed{\mathrm{NEP}^2=\frac{4kT^2G}{\eta^2}\left(1+\frac{1}{ZT}\right)}$$

## First derivation: add the noise sources

**Signal.** At open circuit no current flows, so the absorber obeys

$$C\frac{d\theta}{dt}=\eta P-G\theta+p(t),$$

where $p(t)$ is the random heat flow between absorber and surroundings. For the signal, drop $p$. Then $\theta=\eta P/(G+i\omega C)$, the voltage is $S_N\theta$, and

$$|\mathcal R|^2=\frac{\eta^2S_N^2}{G^2+\omega^2C^2}.$$

At low frequency this gives $\mathcal R=\eta NS/G$.

**Strength of the random heat flow.** Let $Q_c$ be the canonical partition function of the absorber and $\beta=1/kT$. Then $\langle E\rangle=-\partial\ln Q_c/\partial\beta$, and a second derivative gives the variance:

$$\langle\delta E^2\rangle=-\frac{\partial\langle E\rangle}{\partial\beta}=kT^2\frac{\partial\langle E\rangle}{\partial T}=kT^2C.$$

With $\theta=\delta E/C$ this becomes $\langle\theta^2\rangle=kT^2/C$.

Now take $p$ to be white with density $S_p$. The heat balance with $P=0$ gives

$$\langle\theta^2\rangle=\int_0^\infty\frac{S_p\,df}{G^2+(2\pi fC)^2}=\frac{S_p}{4GC}.$$

Equating the two variances removes $C$:

$$S_p=4kT^2G.$$

**Noise voltage.** The temperature fluctuation contributes $S_N^2S_p/(G^2+\omega^2C^2)$ to the voltage density. The resistance contributes its Johnson noise, $4kTR$. For uncorrelated sources the densities add:

$$S_V=\frac{4kT^2G\,S_N^2}{G^2+\omega^2C^2}+4kTR.$$

**Refer to the input.** Division by $|\mathcal R|^2$ gives

$$\mathrm{NEP}^2=\frac{4kT^2G}{\eta^2}+\frac{4kTR\,(G^2+\omega^2C^2)}{\eta^2S_N^2}.$$

Take out the first term and write $\tau=C/G$:

$$\mathrm{NEP}^2(\omega)=\frac{4kT^2G}{\eta^2}\left(1+\frac{1+\omega^2\tau^2}{ZT}\right).$$

The limit $\omega\tau\to0$ is the boxed result. The 1 in the bracket comes from heat fluctuations, and the $1/ZT$ comes from Johnson noise.

## Second derivation: look into the electrical terminals

This route treats the detector as a two-terminal impedance and never separates thermal noise from Johnson noise.

**Linear equations.** Let a small current $I$ enter the positive terminal, the one that is positive when the absorber is hot. The terminal voltage is

$$V=RI+S_N\theta.$$

The current also carries Peltier heat. By Kelvin's relation its magnitude is $S_NT|I|$. Its sign follows from running the device as a generator. A current $J=-I$ leaving the positive terminal lets the Seebeck voltage do work at the rate $S_N\theta J$ while heat is drawn from the absorber at the rate $S_NTJ$. The ratio is $\theta/T$, the Carnot efficiency to first order in $\theta$. A current entering the positive terminal therefore delivers heat to the absorber, and

$$C\frac{d\theta}{dt}=\eta P-G\theta+S_NTI.$$

Joule heat is of second order in $I$ and drops out of the linear response.

**Impedance.** With $P=0$ the temperature response is $\theta=S_NTI/(G+i\omega C)$. Insert it in the voltage equation:

$$Z_{\rm el}(\omega)=\frac VI=R+\frac{S_N^2T}{G+i\omega C}.$$

The second term is the Peltier heat returning as a Seebeck voltage. Its real part is positive, so it adds to the dissipation seen at the terminals.

**Noise.** Nyquist's theorem for a linear one-port in equilibrium, with $\hbar\omega\ll kT$, gives the open-circuit density

$$S_V=4kT\,\mathrm{Re}\,Z_{\rm el}=4kT\left(R+\frac{S_N^2TG}{G^2+\omega^2C^2}\right).$$

At low frequency this is

$$S_V=4kT\left(R+\frac{S_N^2T}{G}\right)=4kTR\,(1+ZT).$$

**Responsivity.** Set $I=0$ and keep $P$ in the same pair of equations. Then $V=S_N\eta P/(G+i\omega C)$, which is $\eta NS/G$ per unit power at low frequency.

**Quotient.** Division gives

$$\mathrm{NEP}^2=\frac{4kTR(1+ZT)\,G^2}{\eta^2S_N^2}.$$

The definition of $ZT$ gives $RG/S_N^2=T/ZT$, so

$$\mathrm{NEP}^2=\frac{4kT^2G}{\eta^2}\,\frac{1+ZT}{ZT},$$

which is the boxed result again.

**A measurement that follows.** In this model $Z_{\rm el}$ falls from $R(1+ZT)$ at $\omega\tau\ll1$ to $R$ at $\omega\tau\gg1$. The two plateaus therefore give the device figure without any optical source:

$$ZT=\frac{Z_{\rm el}(0)}{Z_{\rm el}(\infty)}-1.$$

## What each route assumes

Both routes assume:

- one absorber temperature, with no heat capacity in the legs;
- a linear response about equilibrium at $T$, so the signal power is small;
- open-circuit readout, with no amplifier noise and no noise beyond that of equilibrium.

The first route assumes in addition:

- canonical energy fluctuations of the absorber;
- a white random heat flow $p(t)$;
- Johnson noise $4kTR$ from the resistance, uncorrelated with $p(t)$.

It does not use the Peltier effect.

The second route assumes in addition:

- Kelvin's relation between Peltier and Seebeck coefficients;
- Nyquist's theorem for the complete impedance, including its thermal part.

It does not use the energy variance, and it needs no statement about correlations. It even supplies one. Its $S_V$ equals the sum of the two densities in the first route at every frequency covered, so no room is left for a cross term. Given those two densities, the real part of the cross spectrum between $\theta$ and the Johnson voltage must vanish.

## What the number of couples does

Let one couple have resistance $r$ and leg conductance $g$, and let the other heat paths have a fixed conductance $G_0$. Then

$$R=Nr,\qquad G_\ell=Ng,\qquad G=G_\ell+G_0.$$

For legs of common length, resistance scales inversely with cross section and conductance scales in proportion to it. If both legs of a couple are thinned by the same factor, the product $rg$ stays fixed. So does the couple figure

$$\zeta=\frac{S^2T}{rg}.$$

Substitution in the device figure gives

$$ZT=\frac{N^2S^2T}{Nr\,G}=\zeta\,\frac{G_\ell}{G}.$$

If the legs carry all the heat, $ZT=\zeta$ whatever $N$ is. If they carry part of it, $ZT$ is $\zeta$ multiplied by their share. In both cases, dividing the same total leg cross section among more couples leaves $G$, $ZT$ and the NEP unchanged. The responsivity grows as $N$ and the resistance as $N^2$, so signal and noise voltage rise together.

**How much leg conductance?** The total leg cross section does matter. With $x=G_\ell/G_0$ the boxed result reads

$$\mathrm{NEP}^2=\frac{4kT^2G_0}{\eta^2}\left[1+x+\frac{(1+x)^2}{x\,\zeta}\right].$$

The derivative of the bracket is $1+(1-1/x^2)/\zeta$. It increases with $x$ and vanishes at $x=1/\sqrt{1+\zeta}$, which is therefore the minimum. There

$$\mathrm{NEP}^2_{\min}=\frac{4kT^2G_0}{\eta^2}\,\frac{\sqrt{1+\zeta}+1}{\sqrt{1+\zeta}-1}.$$

**Where the amplifier enters.** Suppose your amplifier has voltage noise $e_a$ and current noise $i_a$ per root bandwidth, uncorrelated with each other and with the thermopile. At low frequency the current noise acts on $R(1+ZT)$, so the amplifier adds

$$\frac{G^2}{\eta^2N^2S^2}\left[e_a^2+i_a^2R^2(1+ZT)^2\right]$$

to $\mathrm{NEP}^2$. At fixed $G$ and $G_0$ the first part falls as $1/N^2$ and the second grows as $N^2$. Treating $N$ as continuous, their sum is least when they are equal, at $R(1+ZT)=e_a/i_a$. The amplifier thus selects an $N$ that the thermopile's own noise leaves open.

## Numbers for the model detector

All device parameters here are assumed, and the results belong to the model. Take $T$ = 300 K and 40 couples, each with $S$ = 0.3 mV/K, $r$ = 1600 Ω and $g$ = 7.5 × 10⁻⁷ W/K. Let $G_0$ = 10⁻⁵ W/K, $\eta$ = 0.8 and $C$ = 4 × 10⁻⁷ J/K.

The total conductance is 4.00 × 10⁻⁵ W/K. The couple figure is $\zeta$ = 0.0225, and the device figure is $ZT$ = 0.0169. The heat-fluctuation term alone would give an NEP of 1.76 × 10⁻¹¹ W in a bandwidth of 1 Hz. The factor $\sqrt{1+1/ZT}$ = 7.76 raises this to 1.37 × 10⁻¹⁰ W.

The second column below has four times as many couples, each leg having a quarter of the original cross section.

| Quantity | First design | Second design |
|---|---|---|
| Couples | 40 | 160 |
| Resistance $R$ (Ω) | 6.40 × 10⁴ | 1.02 × 10⁶ |
| Responsivity (V/W) | 240 | 960 |
| Device figure $ZT$ | 0.0169 | 0.0169 |
| NEP in 1 Hz (W) | 1.37 × 10⁻¹⁰ | 1.37 × 10⁻¹⁰ |

In the first design the impedance plateaus are 6.400 × 10⁴ Ω at high frequency and 6.508 × 10⁴ Ω at low frequency. Your bridge has to resolve that difference to yield $ZT$.

The frequency-dependent formula also says what "low frequency" means. It gives

$$\frac{\mathrm{NEP}^2(\omega)}{\mathrm{NEP}^2(0)}=1+\frac{\omega^2\tau^2}{1+ZT},$$

so $\mathrm{NEP}^2$ doubles at $\omega\tau=\sqrt{1+ZT}$. For the model this is a modulation frequency of 16.0 Hz.

The legs of the first design conduct 3.00 × 10⁻⁵ W/K, whereas the optimum for this $G_0$ is 9.89 × 10⁻⁶ W/K. Thinning them to that value would lower the NEP to 1.18 × 10⁻¹⁰ W in the same bandwidth. Splitting the present cross section among more couples would leave it where it is.